# Step coverage in a blind alumina nanopore: nitrogen atoms with wall sticking

## Problem

A straight cylindrical pore in alumina is open at $z=0$ and closed by a flat bottom at $z=L$. Nitrogen atoms enter from a plasma. Each collision with the side wall or the bottom captures an atom with the same constant probability $s$; all other atoms leave the surface diffusely, at the wall temperature.

| Quantity | Value |
|---|---|
| Pore diameter $d$ | 50 nm |
| Pore depth $L$ | 2000 nm |
| Gas and wall temperature $T$ | 400 K |
| Mass of a nitrogen atom $m$ | 14.007 amu |
| Atom density in the mouth plane $n_0=n(0)$ | 10¹³ cm⁻³ |
| Sticking probability $s$ (assumed model parameter) | 0.001 |

*Step coverage* $C$ means the number of atoms captured per unit area on the bottom, divided by the number captured per unit area on the side wall at the mouth. Find, in the steady state,

1. the penetration depth and the step coverage;
2. the captured fluxes at mouth and bottom, and the total capture rate of the pore;
3. the greatest pore depth that gives a step coverage of at least 0.8, with $d$ and $s$ unchanged.

**Premises.** Atoms collide with the walls but not with each other. The sticking probability is small, and terms of relative order $s$ are dropped from the re-emission. The density is treated as linear along each free flight, and the transport law of a long tube is used up to both ends. The deposit leaves $d$ and $L$ unchanged.

## Solution

### Result

With the penetration depth $\lambda$, the reduced depth $\varphi$ and the bottom parameter $b$,

$$\lambda=\frac{d}{\sqrt{3s}},\qquad \varphi=\frac{L}{\lambda},\qquad b=\frac{\sqrt{3s}}{4},$$

the density profile and the step coverage are

$$\frac{n(z)}{n_0}=\frac{\cosh\frac{L-z}{\lambda}+b\sinh\frac{L-z}{\lambda}}{\cosh\varphi+b\sinh\varphi},\qquad C=\frac{1}{\cosh\varphi+b\sinh\varphi}.$$

The greatest depth for a required coverage $C<1$ is

$$L_{\max}=\lambda\,\ln\frac{1/C+\sqrt{1/C^2-1+b^2}}{1+b}.$$

### Numbers

**1. Penetration and coverage.** Since $\sqrt{3s}$ = 0.0548, the penetration depth is

$\lambda$ = 50 nm / 0.0548 = 913 nm,

which is more than ten pore diameters. The other parameters are $\varphi$ = 2000 nm / 913 nm = 2.19 and $b$ = 0.0137. Hence

$C$ = 1 / (4.53 + 0.0137 × 4.42) = **0.218**.

**2. Captured fluxes.** The mean thermal speed is

$\bar v=\sqrt{8k_BT/(\pi m)}$ = 778 m/s.

The flux striking the wall at the mouth is $n_0\bar v/4$ = 1.94 × 10¹⁷ cm⁻² s⁻¹. Multiplication by $s$ gives the captured flux there, 1.94 × 10¹⁴ cm⁻² s⁻¹. Multiplication by $C$ gives the captured flux on the bottom, **4.24 × 10¹³ cm⁻² s⁻¹**.

The total capture rate equals the net inflow through the mouth. With the diffusion coefficient $D=\bar v d/3$ = 0.130 cm²/s,

$$Q=\frac{\pi d^2}{4}\,\frac{Dn_0}{\lambda}\,\frac{\sinh\varphi+b\cosh\varphi}{\cosh\varphi+b\sinh\varphi},$$

so $Q$ = **2.72 × 10⁵ s⁻¹**. The bottom receives 832 s⁻¹ of this, and the side wall the rest.

**3. Greatest depth.** For $C$ = 0.8 the argument of the logarithm is 1.97, so

$L_{\max}$ = 913 nm × ln(1.97) = **620 nm**.

### Proof

**Diffusion coefficient.** Let $\theta$ be the angle between an atom's flight direction and the $+z$ axis, and $\alpha$ the azimuth of that direction. A diffusely emitting wall where the density is $n$ sends out, per unit solid angle and per unit area normal to the flight, the flux $n\bar v/(4\pi)$. An atom crossing the section at $z$ left the wall at $z-\ell\cos\theta$, where $\ell=\rho/\sin\theta$ and $\rho$ is the distance back to the wall projected onto the section. For a linear profile the density at the starting point is $n-n'\ell\cos\theta$.

The constant term gives no net flux. The gradient term gives

$$J=-\frac{\bar v\,n'}{4\pi}\int_0^{2\pi}\!\rho\,d\alpha\int_0^{\pi}\cos^2\theta\,d\theta=-\frac{\bar v\,n'}{8}\int_0^{2\pi}\!\rho\,d\alpha .$$

This must be averaged over the section, of radius $a=d/2$. For a fixed azimuth, divide the section into parallel chords at distance $w$ from the centre, with length $c=2\sqrt{a^2-w^2}$. Integrating $\rho$ along a chord gives $c^2/2$, so

$$\int\rho\,dA=\int_{-a}^{a}2(a^2-w^2)\,dw=\frac{8a^3}{3}.$$

Multiplication by $2\pi$ for the azimuths and division by $\pi a^2$ gives an average of $16a/3$. Therefore

$$J=-D\,n',\qquad D=\frac{\bar v}{8}\cdot\frac{16a}{3}=\frac{\bar v d}{3}.$$

The gradient term is odd in $\cos\theta$, so it cancels in the flux striking the side wall. That flux is therefore $n\bar v/4$.

**Balance in a slice.** A slice of thickness $dz$ has the section $\pi d^2/4$ and the wall area $\pi d\,dz$. In the steady state its net diffusive gain equals its wall loss:

$$\frac{\pi d^2}{4}\,D\,n''=\pi d\,\frac{s\,n\bar v}{4}.$$

Inserting $D$ gives

$$n''=\frac{3s}{d^2}\,n=\frac{n}{\lambda^2}.$$

The speed $\bar v$ has cancelled.

**Bottom condition.** The flux arriving by diffusion equals the flux captured by the bottom:

$$-D\,n'(L)=\frac{s\,\bar v}{4}\,n(L)\quad\Longrightarrow\quad -n'(L)=\frac{3s}{4d}\,n(L)=\frac{b}{\lambda}\,n(L).$$

The solution of the differential equation that meets this condition is

$$n(z)=n(L)\left[\cosh\frac{L-z}{\lambda}+b\sinh\frac{L-z}{\lambda}\right].$$

Setting $z=0$ relates $n(L)$ to $n_0$ and yields the stated profile. The captured flux is $s n\bar v/4$ at both places, with the same $s$ and $\bar v$, so $C=n(L)/n_0$. At a given $s$ and $L/d$, the step coverage is thus independent of $T$, $m$ and $n_0$. The inflow $Q$ follows from $-D\,n'(0)$ times the section.

**Greatest depth.** Both $\cosh\varphi$ and $\sinh\varphi$ grow with $\varphi$, so $C$ falls as the pore deepens, and the limit is reached at equality. With $x=e^{\varphi}$ the equation for $C$ becomes

$$(1+b)x^2-\frac{2}{C}x+(1-b)=0.$$

At $x=1$ the left side is $2-2/C$, which is negative for $C<1$. The value 1 therefore lies between the two roots, and a positive depth requires the larger root. Its logarithm, multiplied by $\lambda$, is $L_{\max}$.